# Automating the Foldy-Wouthuysen expansion to fifth order in inverse mass: a program that tests the result

```python
# Foldy-Wouthuysen expansion of H = beta m + E + O (E even, O odd under beta) to 1/m^5.
# Under test: H_E = e^S H e^-S = beta m + E + sum_k H_k/m^k with one odd generator S equals
# Eriksen's exact block diagonalization; the iterated scheme H_FW differs from it by an even
# unitary, H_FW - H_E = -beta [[O^2,E],E]/(16 m^3) + ..., and has the same spectrum.
# Algebra element: {(a, word): c} = sum c beta^a word, m = 1, power of 1/m fixed by word length.
# O0 = O, O(n+1) = [On, E].  hbar = c = 1, energies in an arbitrary unit u.
import numpy as np, sympy as sp, itertools
from fractions import Fraction as Fr
from math import comb
from scipy.linalg import expm, sqrtm, polar, block_diag

LMAX = 6
def add(*terms):
    out = {}
    for c, A in terms:
        for k, x in A.items():
            out[k] = out.get(k, 0) + c * x
    return {k: x for k, x in out.items() if x != 0}
def mul(A, B):
    out = {}
    for (a, u), x in A.items():
        room, pu = LMAX - len(u), u.count('O') & 1
        for (b, v), y in B.items():
            if len(v) <= room:
                k = (a ^ b, u + v)
                out[k] = out.get(k, 0) + (-x * y if (pu and b) else x * y)
    return {k: x for k, x in out.items() if x != 0}
def com(A, B): return add((1, mul(A, B)), (-1, mul(B, A)))
def acom(A, B): return add((1, mul(A, B)), (1, mul(B, A)))
def odd(A): return {k: x for k, x in A.items() if k[1].count('O') & 1}
def even(A): return {k: x for k, x in A.items() if not k[1].count('O') & 1}
def length(A, L): return {k: x for k, x in A.items() if len(k[1]) == L}
def upto(A, L): return {k: x for k, x in A.items() if len(k[1]) <= L}
def dag(A): return {(a, w[::-1]): (-x if (a and w.count('O') & 1) else x) for (a, w), x in A.items()}
one, beta, Es, Os = {(0, ''): Fr(1)}, {(1, ''): Fr(1)}, {(0, 'E'): Fr(1)}, {(0, 'O'): Fr(1)}
def conj(S, A):
    total, term = A, A
    for n in range(1, LMAX + 1):
        term = add((Fr(1, n), com(S, term)))
        total = add((1, total), (1, term))
    return total
def expo(S):
    total, term = one, one
    for n in range(1, LMAX + 1):
        term = add((Fr(1, n), mul(term, S)))
        total = add((1, total), (1, term))
    return total
half = Fr(1, 2)
Vs = add((1, Es), (1, Os)); Hs = add((1, beta), (1, Vs)); O2 = mul(Os, Os)

# single odd generator
S = {}
for k in range(1, LMAX + 1):
    S = add((1, S), (half, mul(beta, length(odd(conj(S, Hs)), k))))
HE = conj(S, Hs); UE = expo(S)
assert not odd(HE) and dag(HE) == HE and dag(S) == add((-1, S))
assert all(a == (len(w) - 1) % 2 for a, w in HE)
# sign-operator road to Eriksen's U
lam = [beta]
for k in range(1, LMAX + 1):
    sq = add(*[(1, mul(lam[j], lam[k - j])) for j in range(1, k)])
    lam.append(add((-half, mul(beta, even(sq))), (half, mul(beta, odd(com(lam[k - 1], Vs))))))
Lam = add(*[(1, l) for l in lam])
assert mul(Lam, Lam) == one and not com(Lam, Hs)
D = add((1, beta), (-1, Lam)); x4 = add((Fr(1, 4), mul(D, D)))
root, power = one, one
for n in range(1, 4):
    power = mul(power, x4); root = add((1, root), (Fr(comb(2 * n, n), 4 ** n), power))
assert mul(add((half, one), (half, mul(beta, Lam))), root) == UE
assert mul(UE, dag(UE)) == one and mul(beta, UE) == mul(dag(UE), beta)
# iterated scheme
steps, UF = [Hs], one
for n in range(LMAX):
    Sn = add((half, mul(beta, odd(steps[-1]))))
    UF = mul(expo(Sn), UF); steps.append(conj(Sn, steps[-1]))
HF = steps[-1]
assert not odd(HF) and even(steps[3]) == HF
R3 = length(odd(steps[2]), 3)
assert add((1, HF), (-1, even(steps[2]))) == add((half, mul(beta, mul(R3, R3)))) != {}
G = mul(UF, dag(UE)); W3 = add((Fr(-1, 16), mul(beta, com(O2, Es))))
assert not odd(G) and upto(G, 3) == add((1, one), (1, W3))
diff = add((1, HF), (-1, HE))
assert upto(diff, 4) == com(W3, Es) != {}
# depth of generator
H_S2, H_S3, H_S4 = (even(conj(upto(S, L), Hs)) for L in (2, 3, 4))
assert H_S4 == HE
assert add((1, H_S3), (-1, HE)) == add((half, com(com(length(S, 4), length(S, 1)), Es))) != {}

# canonical form in the alphabet On with trailing powers of E
def canon(A):
    out = {}
    for (a, w), x in A.items():
        cur = {((), 0): x}
        for ch in w:
            nxt = {}
            for (t, j), y in cur.items():
                if ch == 'E':
                    nxt[(t, j + 1)] = nxt.get((t, j + 1), 0) + y
                else:
                    for i in range(j + 1):
                        kk = (t + (i,), j - i)
                        nxt[kk] = nxt.get(kk, 0) + y * comb(j, i) * (-1) ** i
            cur = nxt
        for (t, j), y in cur.items():
            out[(a, t, j)] = out.get((a, t, j), 0) + y
    return {k: x for k, x in out.items() if x != 0}
On = [Os]
for n in range(5): On.append(com(On[-1], Es))
def uncanon(C):
    parts = []
    for (a, t, j), x in C.items():
        p = {(a, ''): Fr(1)}
        for i in t: p = mul(p, On[i])
        parts.append((x, mul(p, {(0, 'E' * j): Fr(1)})))
    return add(*parts)
for A in (HE, HF, S):
    C = canon(A)
    assert uncanon(C) == A and all(j == 0 or (t == () and j == 1) for _, t, j in C)
CE = canon(HE)
pred = {(1, (0, 0), 0): half}
for n in range(1, 5):
    pred[((n + 1) % 2, (n, 0), 0)] = Fr(1, 2 ** (n + 2))
    pred[((n + 1) % 2, (0, n), 0)] = Fr((-1) ** n, 2 ** (n + 2))
assert {k: x for k, x in CE.items() if len(k[1]) == 2} == pred
for n in (1, 2, 3):
    assert sp.Rational(str(HE[(1, 'OO' * n)])) == sp.binomial(sp.Rational(1, 2), n)
qa = -HE[(0, 'OOOEO')] / 2; qb = qa - HE[(0, 'OOEOO')] / 2
quart = {k: x for k, x in length(HE, 5).items() if k[1].count('O') == 4}
assert quart == add((qa, acom(O2, com(Os, On[1]))), (qb, com(O2, com(O2, Es))))
# 2x2 model E = a sigma_z, O = b sigma_x against Taylor series of sqrt((1+az)^2 + b^2 z^2)
a_, b_, z_ = sp.symbols('a b z'); f = sp.sqrt((1 + a_ * z_) ** 2 + b_ ** 2 * z_ ** 2)
for L in range(0, LMAX + 1):
    val = 0
    for (_, w), x in length(HE, L).items():
        t, s = sp.Rational(str(x)), 1
        for ch in w:
            if ch == 'E': t *= s * a_
            else: t *= b_; s = -s
        val += t
    assert sp.expand(val - f.subs(z_, 0) / sp.factorial(L)) == 0
    f = sp.diff(f, z_)
# Darwin and spin-orbit content of -[O,[O,V]]/8 for O = alpha.p
X = sp.symbols('x y z'); x, y, z = X
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
Z2 = sp.zeros(2)
alpha = [sp.Matrix(sp.BlockMatrix([[Z2, s], [s, Z2]])) for s in sig]
Sig = [sp.diag(s, s) for s in sig]
Vp = x**3 * y + 2 * y * z**2 + x * z; psi = sp.Matrix([x * y * z, x**2 + z, y**3, x * z**2 + y])
Op = lambda g: sum((-sp.I * alpha[i] * g.diff(X[i]) for i in range(3)), sp.zeros(4, 1))
lhs = -(Op(Op(Vp * psi)) - 2 * Op(Vp * Op(psi)) + Vp * Op(Op(psi))) / 8
rhs = sum(Vp.diff(q, 2) for q in X) * psi / 8
for i, j, k in itertools.permutations(range(3)):
    rhs += sp.LeviCivita(i, j, k) * Vp.diff(X[i]) * Sig[k] * (-sp.I * psi.diff(X[j])) / 4
assert (lhs - rhs).expand() == sp.zeros(4, 1)

def show(label, A, herm):
    items = []
    for (a, t, j), c in sorted(canon(A).items(), key=lambda kv: (len(kv[0][1]), kv[0][1])):
        if herm and t > t[::-1]: continue
        name = ('b.' if a else '') + '.'.join('O' + (str(i) if i else '') for i in t)
        if herm and t != t[::-1]: name = '(' + name + '+hc)'
        items.append(('+' if c > 0 else '-') + str(abs(c)) + ' ' + name)
    for i in range(0, len(items), 4):
        print((label if i == 0 else ' ' * len(label)), ' '.join(items[i:i + 4]))
print("notation: b=beta, On=n-fold [.,E]; S_k, H_k, W3 multiply 1/m^k")
for k in range(1, 5): show(f"S{k} =", length(S, k), False)
for k in range(1, 6): show(f"H{k} =", length(HE, k + 1), True)
print(f"H4 quartic: a={qa} {{O^2,[O,[O,E]]}}, b={qb} [O^2,[O^2,E]]")
show("W3 =", length(G, 3), False)
for k in range(3, 6): show(f"(HFW-HE){k} =", length(diff, k + 1), True)
print("raw O,E words in H1..H5:", [len(length(HE, k + 1)) for k in range(1, 6)])

class Model:
    def __init__(s, Ep, Em, B):
        s.p, s.q = len(Ep), len(Em); s.n = s.p + s.q
        s.E = block_diag(Ep, Em).astype(complex); s.O = np.zeros((s.n, s.n), complex)
        s.O[:s.p, s.p:] = B; s.O[s.p:, :s.p] = B.conj().T
        s.b = np.diag([1.0] * s.p + [-1.0] * s.q); s.I = np.eye(s.n); s.c = {'': s.I + 0j}
    def word(s, w):
        if w not in s.c: s.c[w] = s.word(w[:-1]) @ (s.E if w[-1] == 'E' else s.O)
        return s.c[w]
    def ev(s, A, m=1.0):
        return sum(float(c) * m ** (1 - len(w)) * (s.b @ s.word(w) if a else s.word(w))
                   for (a, w), c in A.items())
    def H(s, m): return m * s.b + s.E + s.O
    def exact(s, m):
        w, v = np.linalg.eigh(s.H(m))
        up = polar(v[:s.p, s.q:], side='left')[0]; lo = polar(v[s.p:, :s.q], side='left')[0]
        h = block_diag((up * w[s.q:]) @ up.conj().T, (lo * w[:s.q]) @ lo.conj().T)
        lm = (v * np.sign(w)) @ v.conj().T
        U = (s.I + s.b @ lm) @ np.linalg.inv(sqrtm(2 * s.I + s.b @ lm + lm @ s.b))
        assert np.abs(U @ s.H(m) @ U.conj().T - h).max() < 1e-11
        return h
    def iterated(s, m):
        h = s.H(m)
        for _ in range(10):
            U = expm(s.b @ (h - s.b @ h @ s.b) / (4 * m)); h = U @ h @ U.conj().T
        assert np.abs(h - s.b @ h @ s.b).max() < 1e-9
        return (h + s.b @ h @ s.b) / 2
    def cauchy(s, r=0.15, N=64):
        V = s.E + s.O; dl = r * np.linalg.norm(V, 2); c = np.zeros((LMAX + 1, s.n, s.n), complex)
        for j in range(N):
            zz = r * np.exp(2j * np.pi * j / N); K = s.b + zz * V; lm = K.copy()
            for _ in range(8): lm = (lm + np.linalg.inv(lm)) / 2
            Dm = s.b - lm
            assert np.linalg.norm(Dm, 2) <= 2 * dl / (1 - dl)
            U = (s.I + s.b @ lm) @ np.linalg.inv(sqrtm(4 * s.I - Dm @ Dm))
            F = U @ K @ np.linalg.inv(U)
            assert np.abs(F - s.b @ F @ s.b).max() < 1e-12
            for L in range(LMAX + 1): c[L] += F / zz ** L / N
        return c
rng = np.random.default_rng(7)
def cg(p, q): return rng.normal(size=(p, q)) + 1j * rng.normal(size=(p, q))
models = []
for _ in range(8):
    P, Q, B = cg(5, 5), cg(4, 4), cg(5, 4)
    P, Q = P + P.conj().T, Q + Q.conj().T
    sc = max(np.linalg.norm(P, 2), np.linalg.norm(Q, 2))
    models.append(Model(P / sc, Q / sc, B / np.linalg.norm(B, 2)))
# product and adjoint rules against matrices
keys = [(a, ''.join(w)) for a in (0, 1) for L in range(4) for w in itertools.product('OE', repeat=L)]
A1 = {k: Fr(int(rng.integers(1, 9))) for k in keys}; A2 = {k: Fr(int(rng.integers(1, 9))) for k in keys}
M = models[0]
assert np.allclose(M.ev(mul(A1, A2)), M.ev(A1) @ M.ev(A2), atol=1e-9)
assert np.allclose(M.ev(dag(A1)), M.ev(A1).conj().T, atol=1e-11)
print("random test: 8 models, blocks 5+4, |E|=|O|=1 u, contour |1/m|=0.15 /u, 64 points")
cs = [M.cauchy() for M in models]; dev, cdev, cond = [], [], []
for L in range(2, LMAX + 1):
    dev.append(max(np.abs(c[L] - M.ev(length(HE, L))).max() for c, M in zip(cs, models)))
    ks = [(a, ''.join(w)) for a in (0, 1) for w in itertools.product('OE', repeat=L) if w.count('O') % 2 == 0]
    A = np.array([np.concatenate([M.ev({k: 1}).ravel() for M in models]) for k in ks]).T
    rhsv = np.concatenate([c[L].ravel() for c in cs])
    sol, _, rank, sv = np.linalg.lstsq(np.vstack([A.real, A.imag]), np.r_[rhsv.real, rhsv.imag], rcond=None)
    assert rank == len(ks) and sv[-1] / sv[0] > 1e-6
    cdev.append(max(abs(s - float(HE.get(k, 0))) for s, k in zip(sol, ks))); cond.append(sv[0] / sv[-1])
assert max(dev) < 1e-8 and max(cdev) < 1e-6   # rounding is amplified by 0.15^-6 and the condition number
print("max|Cauchy H_k - symbolic| k=1..5 (u^(k+1)):", ' '.join(f"{d:.0e}" for d in dev))
print("max coefficient error of word fit k=1..5:", ' '.join(f"{d:.0e}" for d in cdev))
print(f"k=5 fit: {len(ks)} unknown coefficients, condition number {cond[-1]:.0f}")
ex = {m: [M.exact(m) for M in models] for m in (20.0, 40.0)}
it = {m: [M.iterated(m) for M in models] for m in (20.0, 40.0)}
def op_err(A, ref, m): return np.mean([np.linalg.norm(M.ev(A, m) - r, 2) for M, r in zip(models, ref[m])])
def sp_err(A, m):
    return np.mean([np.abs(np.linalg.eigvalsh(M.ev(A, m)) - np.linalg.eigvalsh(M.H(m))).max() for M in models])
def report(label, fn, expect):
    e1, e2 = fn(20.0), fn(40.0); sl = np.log2(e1 / e2)
    assert abs(sl - expect) < 0.25   # next order shifts the slope by O(1/m)
    print(f"{label}: {e1:.3e} u (m=20), {e2:.3e} u (m=40), slope {sl:.2f}")
sl = [np.log2(op_err(upto(HE, K + 1), ex, 20.0) / op_err(upto(HE, K + 1), ex, 40.0)) for K in range(6)]
assert all(abs(s - (K + 1)) < 0.25 for K, s in enumerate(sl))
print("operator-error slopes of H_E cut at K=0..5:", ' '.join(f"{s:.2f}" for s in sl))
report("op  HE(5) vs exact Eriksen", lambda m: op_err(HE, ex, m), 6)
report("op  HFW(5) vs exact iterated", lambda m: op_err(HF, it, m), 6)
report("op  exact iterated vs Eriksen",
       lambda m: np.mean([np.linalg.norm(p - q, 2) for p, q in zip(it[m], ex[m])]), 3)
report("eig HE(5)", lambda m: sp_err(HE, m), 6)
report("eig HFW(5)", lambda m: sp_err(HF, m), 6)
report("op  S1..S3 only", lambda m: op_err(H_S3, ex, m), 5)
report("eig S1..S3 only", lambda m: sp_err(H_S3, m), 6)
report("eig S1..S2 only", lambda m: sp_err(H_S2, m), 5)
report("eig two FW steps", lambda m: sp_err(even(steps[2]), m), 5)

# worked example
Ep = np.array([[0.5, 0.2], [0.2, -0.3]]); Em = np.array([[0.1, -0.4], [-0.4, 0.6]])
B = np.array([[1.0, 0.5], [-0.8, 0.3]]); m = 10.0; M = Model(Ep, Em, B)
nV = np.linalg.norm(M.E + M.O, 2); assert m > 2 * nV
print(f"example m={m} u, E+={Ep.tolist()} u, E-={Em.tolist()} u")
print(f"B={B.tolist()} u, |E+O|={nV:.4f} u, |E+O|/m={nV / m:.4f}")
print("O1 upper-right block (u^2):", np.round(M.ev(On[1])[:2, 2:].real, 4).tolist())
tri = lambda h, d: ' '.join(f"{v.real:+.{d}f}" for v in (h[0, 0], h[0, 1], h[1, 1]))
for k in range(1, 6):
    print(f"H{k} upper (11,12,22): {tri(M.ev(length(HE, k + 1)), 6)} u^{k + 1}")
hx = M.exact(m); wx = np.linalg.eigvalsh(M.H(m))[2:] - m
print(f"exact levels - m: {wx[0]:.9f} {wx[1]:.9f} u")
errs = []
for K in range(6):
    w = np.linalg.eigvalsh(M.ev(upto(HE, K + 1), m)[:2, :2]) - m; errs.append(np.abs(w - wx).max())
    print(f"K={K} levels - m: {w[0]:.9f} {w[1]:.9f} u, errors {w[0] - wx[0]:+.1e} {w[1] - wx[1]:+.1e} u")
hE, hF, hI = M.ev(HE, m), M.ev(HF, m), M.iterated(m)
for lab, h in (("exact Eriksen", hx), ("HE(5)", hE), ("exact iterated", hI), ("HFW(5)", hF)):
    print(f"{lab} upper - m (11,12,22): {tri(h - m * M.b, 9)} u")
wF = np.linalg.eigvalsh(hF[:2, :2]) - m
print(f"HFW(5) levels - m: {wF[0]:.9f} {wF[1]:.9f} u")
upmax = lambda h: np.abs(h[:2, :2]).max()
gap3 = com(W3, Es)
lead, series, gap = M.ev(gap3, m), M.ev(diff, m), hI - hx
print(f"gap HFW-HE upper, 1/m^3 term: {tri(lead, 9)} u")
print(f"gap HFW-HE upper, through 1/m^5: {tri(series, 9)} u")
print(f"gap HFW-HE upper, exact: {tri(gap, 9)} u")
assert errs[5] < 2e-6 and errs[5] < 1e-3 * errs[0] and np.abs(wF - wx).max() < 2e-6
assert np.abs(hE - hx).max() < 2e-6 and np.abs(hF - hI).max() < 2e-6
assert np.abs(hI - hx).max() > 5e-6
assert upmax(gap - series) < 0.05 * upmax(gap)
assert upmax(gap) > 10 * max(upmax(hE - hx), upmax(hF - hI))   # gap is resolved above truncation error
big = 100.0
rel = upmax(M.iterated(big) - M.exact(big) - M.ev(gap3, big)) / upmax(M.ev(gap3, big))
assert rel < 0.1   # next term is smaller by a factor of order |E+O|/m
print(f"m={big} u: relative deviation of exact gap from 1/m^3 term {rel:.4f}")
# case where O^2 nearly commutes with E, so that the leading gap is suppressed
B2 = np.array([[1.0, 0.5], [-0.3, 0.8]]); M2 = Model(Ep, Em, B2)
gap2 = M2.iterated(m) - M2.exact(m)
assert upmax(gap2 - M2.ev(diff, m)) < 0.1 * upmax(gap2) and upmax(gap2) < 0.1 * upmax(gap)
print(f"B={B2.tolist()} u, gap12: 1/m^3 {M2.ev(gap3, m)[0, 1].real:.2e}, "
      f"series {M2.ev(diff, m)[0, 1].real:.2e}, exact {gap2[0, 1].real:.2e} u")
print("done: every assertion held")
```

Printed output:

```
notation: b=beta, On=n-fold [.,E]; S_k, H_k, W3 multiply 1/m^k
S1 = +1/2 b.O
S2 = +1/4 O1
S3 = +1/8 b.O2 -1/6 b.O.O.O
S4 = +1/16 O3 -7/48 O.O.O1 -1/24 O.O1.O -7/48 O1.O.O
H1 = +1/2 b.O.O
H2 = -1/8 (O.O1+hc)
H3 = +1/16 (b.O.O2+hc) -1/8 b.O.O.O.O
H4 = -1/32 (O.O3+hc) +7/128 (O.O.O.O1+hc) -5/128 (O.O.O1.O+hc)
H5 = +1/64 (b.O.O4+hc) -11/256 (b.O.O.O.O2+hc) -3/64 (b.O.O.O1.O1+hc) -17/256 (b.O.O.O2.O+hc)
     -5/64 (b.O.O1.O.O1+hc) -11/128 b.O.O1.O1.O -1/128 b.O1.O.O.O1 +1/16 b.O.O.O.O.O.O
H4 quartic: a=3/64 {O^2,[O,[O,E]]}, b=1/128 [O^2,[O^2,E]]
W3 = -1/16 b.O.O1 -1/16 b.O1.O
(HFW-HE)3 = -1/16 (b.O.O2+hc) -1/8 b.O1.O1
(HFW-HE)4 = +1/32 (O.O3+hc) +1/32 (O1.O2+hc) +1/32 (O.O.O.O1+hc) +1/32 (O.O.O1.O+hc)
(HFW-HE)5 = -1/64 (b.O.O4+hc) +1/32 b.O2.O2 +17/768 (b.O.O.O.O2+hc) +17/192 (b.O.O.O1.O1+hc)
            +17/256 (b.O.O.O2.O+hc) +17/192 (b.O.O1.O.O1+hc) +11/128 b.O.O1.O1.O +35/384 b.O1.O.O.O1
raw O,E words in H1..H5: [1, 3, 6, 12, 25]
random test: 8 models, blocks 5+4, |E|=|O|=1 u, contour |1/m|=0.15 /u, 64 points
max|Cauchy H_k - symbolic| k=1..5 (u^(k+1)): 5e-15 4e-14 5e-13 2e-12 2e-11
max coefficient error of word fit k=1..5: 3e-16 4e-15 6e-13 1e-12 4e-11
k=5 fit: 64 unknown coefficients, condition number 69
operator-error slopes of H_E cut at K=0..5: 1.00 1.99 3.00 4.00 5.00 5.99
op  HE(5) vs exact Eriksen: 3.068e-10 u (m=20), 4.837e-12 u (m=40), slope 5.99
op  HFW(5) vs exact iterated: 4.628e-10 u (m=20), 7.269e-12 u (m=40), slope 5.99
op  exact iterated vs Eriksen: 5.298e-06 u (m=20), 6.645e-07 u (m=40), slope 3.00
eig HE(5): 1.933e-10 u (m=20), 3.073e-12 u (m=40), slope 5.98
eig HFW(5): 2.464e-10 u (m=20), 3.873e-12 u (m=40), slope 5.99
op  S1..S3 only: 4.957e-09 u (m=20), 1.550e-10 u (m=40), slope 5.00
eig S1..S3 only: 2.196e-10 u (m=20), 3.450e-12 u (m=40), slope 5.99
eig S1..S2 only: 9.331e-09 u (m=20), 2.899e-10 u (m=40), slope 5.01
eig two FW steps: 1.165e-08 u (m=20), 3.617e-10 u (m=40), slope 5.01
example m=10.0 u, E+=[[0.5, 0.2], [0.2, -0.3]] u, E-=[[0.1, -0.4], [-0.4, 0.6]] u
B=[[1.0, 0.5], [-0.8, 0.3]] u, |E+O|=1.4059 u, |E+O|/m=0.1406
O1 upper-right block (u^2): [[-0.44, -0.41], [-0.64, 0.49]]
H1 upper (11,12,22): +0.625000 -0.325000 +0.365000 u^2
H2 upper (11,12,22): -0.161250 -0.020750 +0.164750 u^3
H3 upper (11,12,22): -0.187313 +0.139763 -0.053813 u^4
H4 upper (11,12,22): +0.128716 +0.014746 -0.063377 u^5
H5 upper (11,12,22): +0.102615 -0.088102 +0.037417 u^6
exact levels - m: -0.294684988 0.593486701 u
K=0 levels - m: -0.347213595 0.547213595 u, errors -5.3e-02 -4.6e-02 u
K=1 levels - m: -0.296173928 0.595173928 u, errors -1.5e-03 +1.7e-03 u
K=2 levels - m: -0.294568142 0.593603142 u, errors +1.2e-04 +1.2e-04 u
K=3 levels - m: -0.294679549 0.593473424 u, errors +5.4e-06 -1.3e-05 u
K=4 levels - m: -0.294685734 0.593486143 u, errors -7.5e-07 -5.6e-07 u
K=5 levels - m: -0.294685004 0.593486813 u, errors -1.6e-08 +1.1e-07 u
exact Eriksen upper - m (11,12,22): +0.560713966 +0.167432860 -0.261912254 u
HE(5) upper - m (11,12,22): +0.560714085 +0.167432856 -0.261912276 u
exact iterated upper - m (11,12,22): +0.560701447 +0.167463611 -0.261899735 u
HFW(5) upper - m (11,12,22): +0.560701615 +0.167463596 -0.261899806 u
HFW(5) levels - m: -0.294685045 0.593486854 u
gap HFW-HE upper, 1/m^3 term: -0.000015600 +0.000031200 +0.000015600 u
gap HFW-HE upper, through 1/m^5: -0.000012470 +0.000030740 +0.000012470 u
gap HFW-HE upper, exact: -0.000012519 +0.000030751 +0.000012519 u
m=100.0 u: relative deviation of exact gap from 1/m^3 term 0.0097
B=[[1.0, 0.5], [-0.3, 0.8]] u, gap12: 1/m^3 1.20e-06, series 6.24e-07, exact 6.33e-07 u
done: every assertion held
```
